# Planar dipole correction for an asymmetric periodic metal slab: verification in Python

```python
"""
Result under test: for a neutral slab in a periodic cell of length L, adding
m*z/(eps0*L) to the periodic electrostatic potential gives two flat vacuum
levels whose difference is m/eps0, where m = integral z*rho(z) dz is the dipole
per area. The correction acts inside a self-consistent Kohn-Sham calculation
of a jellium bilayer (aluminium-like on the left, sodium-like on the right).

Internal units are Hartree atomic units (eps0 = 1/(4 pi), e = 1).
z: position normal to the slab; rho = background - electron density;
potentials in the Kohn-Sham part are electron potential energies (-e*phi);
mu: Fermi level; t: effective electrical thickness of the slab.
"""
import numpy as np
from scipy import constants as const
from scipy.special import erf

BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
PI = np.pi
SPACING = 0.016 / BOHR_NM
WINDOW = 12                      # grid points used to read each vacuum level


def make_grid(points):
    return (np.arange(points) + 0.5 - points / 2) * SPACING


def wave_numbers(points):
    return 2 * PI * np.fft.fftfreq(points, d=SPACING)


def coulomb_matrix(points, boundary):
    """Matrix that turns a charge density on the grid into its potential."""
    z = make_grid(points)
    if boundary == "open":
        # |z-z'| kernel; the diagonal term repairs the trapezoid rule at its kink
        distance = np.abs(z[:, None] - z[None, :])
        return -2 * PI * (SPACING * distance + SPACING**2 / 6 * np.eye(points))
    k = wave_numbers(points)
    inverse = np.zeros(points)
    inverse[1:] = 4 * PI / k[1:]**2
    matrix = np.fft.ifft(inverse[:, None] * np.fft.fft(np.eye(points), axis=0),
                         axis=0).real
    if boundary == "corrected":
        length = points * SPACING
        matrix = matrix + 4 * PI / length * np.outer(z, z * SPACING)
    return matrix


def xc_potential(density):
    """Local exchange with Wigner correlation."""
    n = np.maximum(density, 1e-14)
    rs = (3 / (4 * PI * n))**(1 / 3)
    correlation = -0.44 / (rs + 7.8) - rs / 3 * 0.44 / (rs + 7.8)**2
    return -(3 * n / PI)**(1 / 3) + correlation


def jellium(z, layers, width):
    """Uniform layers (density, thickness), centred, with erf edges."""
    edge = -sum(layer[1] for layer in layers) / 2
    total = np.zeros_like(z)
    for density, thickness in layers:
        total += density / 2 * (erf((z - edge) / width)
                                - erf((z - edge - thickness) / width))
        edge += thickness
    return total


def fill_subbands(levels, electrons):
    """Fermi level and number of occupied subbands at zero temperature."""
    counts = np.arange(1, len(levels) + 1)
    mu = (PI * electrons + np.cumsum(levels)) / counts
    index = int(np.argmax(mu[:-1] <= levels[1:]))
    return mu[index], index + 1


def response_matrix(levels, u, mu, occupied):
    """Static density response at fixed electron number."""
    occ, empty = u[:, :occupied], u[:, occupied:]
    response = -(occ @ occ.T)**2 / PI
    for i in range(occupied):
        filling = (mu - levels[i]) / PI
        weight = 2 * filling / (levels[i] - levels[occupied:])
        response += np.outer(occ[:, i], occ[:, i]) * ((empty * weight) @ empty.T)
    local = np.sum(occ**2, axis=1)
    response += np.outer(local, local) / (PI * occupied)
    return response / SPACING


def solve_slab(points, boundary, background, guess, field=0.0):
    """Self-consistent slab; field is an applied electric field along +z."""
    z = make_grid(points)
    k = wave_numbers(points)
    kinetic = np.fft.ifft((k**2 / 2)[:, None] * np.fft.fft(np.eye(points), axis=0),
                          axis=0).real
    kinetic = (kinetic + kinetic.T) / 2
    coulomb = coulomb_matrix(points, boundary)
    electrons = background.sum() * SPACING
    potential = coulomb @ (guess - background) + xc_potential(guess) + field * z
    for iteration in range(150):
        levels, u = np.linalg.eigh(kinetic + np.diag(potential))
        mu, occupied = fill_subbands(levels, electrons)
        filling = (mu - levels[:occupied]) / PI
        density = (u[:, :occupied]**2 @ filling) / SPACING
        electrostatic = coulomb @ (density - background) + field * z
        residual = electrostatic + xc_potential(density) - potential
        error = np.max(np.abs(residual))
        if error < 1e-8:
            break
        if iteration < 5 or iteration % 10 == 0:
            response = response_matrix(levels, u, mu, occupied)
            update = np.linalg.inv(np.eye(points) - coulomb @ response)
        step = 0.8 * (update @ residual)
        potential = potential + step * min(1.0, 0.2 / np.max(np.abs(step)))
    assert error < 1e-8, (boundary, points, error)
    left, right = electrostatic[:WINDOW], electrostatic[-WINDOW:]
    return {"m": np.sum(z * (background - density)) * SPACING,
            "V": electrostatic, "density": density, "mu": mu,
            "left": left.mean(), "right": right.mean(),
            "ripple": max(np.ptp(left), np.ptp(right)),
            "phi_left": left.mean() - mu, "phi_right": right.mean() - mu,
            "iterations": iteration + 1, "occupied": occupied}


# ---- frozen charge: two Gaussian sheets with a closed-form potential ----
N1, N2 = 240, 280
L1, L2 = N1 * SPACING, N2 * SPACING
z1, z2 = make_grid(N1), make_grid(N2)
sheet, half_gap, sigma = 1e-3, 8.0, 2.0


def gaussian(x, s):
    return np.exp(-x**2 / (2 * s**2)) / (s * np.sqrt(2 * PI))


def smeared_distance(x, s):
    return x * erf(x / (s * np.sqrt(2))) + 2 * s**2 * gaussian(x, s)


frozen = sheet * (gaussian(z1 - half_gap, sigma) - gaussian(z1 + half_gap, sigma))
closed = -2 * PI * sheet * (smeared_distance(z1 - half_gap, sigma)
                            - smeared_distance(z1 + half_gap, sigma))
periodic_phi = coulomb_matrix(N1, "periodic") @ frozen
corrected_phi = coulomb_matrix(N1, "corrected") @ frozen
deviation = corrected_phi - closed
frozen_error = np.ptp(deviation) / np.ptp(closed)
assert frozen_error < 1e-7
frozen_m = np.sum(z1 * frozen) * SPACING
energy_open = 0.5 * SPACING * np.sum(frozen * closed)
energy_periodic = 0.5 * SPACING * np.sum(frozen * periodic_phi)
energy_term = 2 * PI * frozen_m**2 / L1
assert abs(energy_periodic + energy_term - energy_open) < 1e-7 * energy_open
assert abs(energy_periodic - energy_open) > 0.05 * energy_open

# ---- lateral Fourier component: decay into vacuum from its Poisson equation ----
row_nm = 0.35
G = 2 * PI * BOHR_NM / row_nm
source = gaussian(z1 - z1[N1 // 2], 0.05 / BOHR_NM)
lateral = np.fft.ifft(4 * PI * np.fft.fft(source)
                      / (wave_numbers(N1)**2 + G**2)).real
near, far = N1 // 2 + 31, N1 // 2 + 44
decay = np.log(lateral[near] / lateral[far]) / (z1[far] - z1[near])
assert abs(decay / G - 1) < 1e-4

# ---- bilayer ----
rs_al, rs_na = 2.07, 3.93
n_al, n_na = (3 / (4 * PI * r**3) for r in (rs_al, rs_na))
d_al, d_na = 0.234 / BOHR_NM, 0.304 / BOHR_NM
planes_al, planes_na = 4, 3
layers = [(n_al, planes_al * d_al), (n_na, planes_na * d_na)]
thickness = planes_al * d_al + planes_na * d_na
edge_width, guess_width = 0.03 / BOHR_NM, 1.6


def run(points, boundary, stack=layers, field=0.0):
    z = make_grid(points)
    return solve_slab(points, boundary, jellium(z, stack, edge_width),
                      jellium(z, stack, guess_width), field)


corrected = run(N1, "corrected")
isolated = run(N1, "open")
longer = run(N2, "corrected")
uncorrected = run(N1, "periodic")
uncorrected_long = run(N2, "periodic")
applied_field = 5e-4
biased = run(N1, "corrected", field=applied_field)


def level_step(result):
    """Left minus right electron vacuum level, in eV."""
    return (result["left"] - result["right"]) * HARTREE_EV


def dipole_step(result):
    """m/eps0 in volts, computed in SI units."""
    m_si = result["m"] * const.e / (BOHR_NM * 1e-9)
    return m_si / const.epsilon_0


for result in (corrected, longer, isolated):
    assert result["ripple"] * HARTREE_EV < 1e-3
    assert abs(level_step(result) - dipole_step(result)) < 1e-3
assert abs(level_step(corrected)) > 0.1
assert abs(level_step(corrected) - level_step(isolated)) < 2e-3
assert abs(level_step(corrected) - level_step(longer)) < 2e-3
for face in ("phi_left", "phi_right"):
    assert abs(corrected[face] - isolated[face]) * HARTREE_EV < 3e-3
    assert abs(corrected[face] - longer[face]) * HARTREE_EV < 3e-3

# ---- uncorrected loop: spurious field and enhanced dipole ----
V = uncorrected["V"]
vacuum_field = (V[-1] - V[-WINDOW]) / ((WINDOW - 1) * SPACING)
predicted_field = 4 * PI * uncorrected["m"] / L1
assert abs(vacuum_field / predicted_field - 1) < 5e-3
t_short = L1 * (1 - corrected["m"] / uncorrected["m"])
t_long = L2 * (1 - longer["m"] / uncorrected_long["m"])
t_field = 4 * PI * (biased["m"] - corrected["m"]) / applied_field
assert abs(t_short - t_long) * BOHR_NM < 0.02
assert abs(t_short - t_field) * BOHR_NM < 0.02

# ---- neglected effects ----
core_al, core_na = 0.06 / BOHR_NM, 0.09 / BOHR_NM
ion_planes = np.zeros(N1)
for p in range(planes_al):
    ion_planes += n_al * d_al * gaussian(z1 + thickness / 2 - (p + 0.5) * d_al, core_al)
for p in range(planes_na):
    position = -thickness / 2 + planes_al * d_al + (p + 0.5) * d_na
    ion_planes += n_na * d_na * gaussian(z1 - position, core_na)
planar = solve_slab(N1, "corrected", ion_planes, jellium(z1, layers, guess_width))
assert planar["ripple"] * HARTREE_EV < 1e-3
assert abs(level_step(planar) - dipole_step(planar)) < 1e-3
only_al = run(N1, "corrected", [(n_al, thickness)])
only_na = run(N1, "corrected", [(n_na, thickness)])
vacuum = L1 - thickness
kappa = np.sqrt(2 * min(corrected["phi_left"], corrected["phi_right"]))
tunnelling = np.exp(-2 * kappa * vacuum)
corrugation = np.exp(-G * vacuum / 2)
temperature = 300.0
kT = const.k * temperature / const.e
fermi_na = (3 * PI**2 * n_na)**(2 / 3) / 2 * HARTREE_EV
thermal_shift = PI**2 * kT**2 / (12 * fermi_na)
image_energy = HARTREE_EV / (4 * vacuum / 2)
xc_edge = xc_potential(corrected["density"])[[0, -1]] * HARTREE_EV
FIELD_V_NM = HARTREE_EV / BOHR_NM

print(f"Density parameter rs, left / right: {rs_al:.2f} / {rs_na:.2f} bohr")
print(f"Electron density, left / right: {n_al/BOHR_NM**3:.1f} / {n_na/BOHR_NM**3:.1f} nm^-3")
print(f"Plane spacing, left / right: {d_al*BOHR_NM:.3f} / {d_na*BOHR_NM:.3f} nm")
print(f"Number of planes, left / right: {planes_al} / {planes_na}")
print(f"Slab thickness: {thickness*BOHR_NM:.3f} nm")
print(f"Cell length, short / long: {L1*BOHR_NM:.2f} / {L2*BOHR_NM:.2f} nm")
print(f"Vacuum thickness in short cell: {vacuum*BOHR_NM:.3f} nm")
print(f"Grid spacing: {SPACING*BOHR_NM:.3f} nm; points: {N1} / {N2}")
print(f"Background edge width (erf): {edge_width*BOHR_NM:.3f} nm")
print(f"Vacuum-level averaging window: {WINDOW*SPACING*BOHR_NM:.3f} nm")
print(f"Frozen sheets: relative potential error: {frozen_error:.1e}")
print(f"Frozen sheets: periodic/isolated energy ratio: {energy_periodic/energy_open:.4f}")
print(f"Frozen sheets: ratio after energy term: {(energy_periodic+energy_term)/energy_open:.8f}")
print(f"Corrected loop: iterations: {corrected['iterations']}")
print(f"Corrected loop: occupied subbands: {corrected['occupied']}")
print(f"Corrected dipole per area: {corrected['m']/BOHR_NM:.5f} e/nm")
print(f"Corrected dipole per area: {corrected['m']*const.e/(BOHR_NM*1e-9):.4e} C/m")
print(f"Dipole per area / eps0: {dipole_step(corrected):.4f} V")
print(f"Vacuum-level step read from potential: {level_step(corrected):.4f} eV")
print(f"Left vacuum level above Fermi level: {corrected['phi_left']*HARTREE_EV:.4f} eV")
print(f"Right vacuum level above Fermi level: {corrected['phi_right']*HARTREE_EV:.4f} eV")
print(f"Largest vacuum ripple: {corrected['ripple']*HARTREE_EV*1e3:.4f} meV")
print(f"Open-boundary step: {level_step(isolated):.4f} eV")
print(f"Open-boundary work functions: {isolated['phi_left']*HARTREE_EV:.4f} / {isolated['phi_right']*HARTREE_EV:.4f} eV")
print(f"Long-cell corrected step: {level_step(longer):.4f} eV")
print(f"Uncorrected dipole, short cell: {uncorrected['m']/BOHR_NM:.5f} e/nm")
print(f"Uncorrected dipole, long cell: {uncorrected_long['m']/BOHR_NM:.5f} e/nm")
print(f"Uncorrected vacuum field, measured: {vacuum_field*FIELD_V_NM:.4f} V/nm")
print(f"Uncorrected vacuum field, m/(eps0 L): {predicted_field*FIELD_V_NM:.4f} V/nm")
print(f"Step if corrected only afterwards: {dipole_step(uncorrected):.4f} V")
print(f"Dipole enhancement, short cell: {uncorrected['m']/corrected['m']:.4f}")
print(f"Electrical thickness, short / long cell: {t_short*BOHR_NM:.4f} / {t_long*BOHR_NM:.4f} nm")
print(f"Applied field in response test: {applied_field*FIELD_V_NM:.4f} V/nm")
print(f"Electrical thickness from applied field: {t_field*BOHR_NM:.4f} nm")
print(f"Ion-plane core widths: {core_al*BOHR_NM:.2f} / {core_na*BOHR_NM:.2f} nm")
print(f"Ion-plane work functions: {planar['phi_left']*HARTREE_EV:.3f} / {planar['phi_right']*HARTREE_EV:.3f} eV")
print(f"Ion-plane step / dipole law: {level_step(planar):.4f} eV / {dipole_step(planar):.4f} V")
print(f"Symmetric-slab work functions: {only_al['phi_left']*HARTREE_EV:.3f} / {only_na['phi_left']*HARTREE_EV:.3f} eV")
print(f"Lateral row spacing: {row_nm:.2f} nm; decay rate: {decay/BOHR_NM:.3f} nm^-1")
print(f"Lateral decay factor at cell boundary: {corrugation:.1e}")
print(f"Vacuum tunnelling factor, flat barrier at smaller work function: {tunnelling:.1e}")
print(f"Bulk free-electron Fermi-level shift, right metal at fixed density, {temperature:.0f} K: {thermal_shift*1e3:.4f} meV")
print(f"Missing image energy scale at boundary: {image_energy:.3f} eV")
print(f"Local xc potential at cell ends: {xc_edge[0]*1e3:.2f} / {xc_edge[1]*1e3:.2f} meV")
print(f"Electron density at cell ends: {corrected['density'][0]/BOHR_NM**3:.1e} / {corrected['density'][-1]/BOHR_NM**3:.1e} nm^-3")
print("PASS")
```

Output:

```
Density parameter rs, left / right: 2.07 / 3.93 bohr
Electron density, left / right: 181.6 / 26.5 nm^-3
Plane spacing, left / right: 0.234 / 0.304 nm
Number of planes, left / right: 4 / 3
Slab thickness: 1.848 nm
Cell length, short / long: 3.84 / 4.48 nm
Vacuum thickness in short cell: 1.992 nm
Grid spacing: 0.016 nm; points: 240 / 280
Background edge width (erf): 0.030 nm
Vacuum-level averaging window: 0.192 nm
Frozen sheets: relative potential error: 6.2e-16
Frozen sheets: periodic/isolated energy ratio: 0.7433
Frozen sheets: ratio after energy term: 1.00000000
Corrected loop: iterations: 16
Corrected loop: occupied subbands: 8
Corrected dipole per area: 0.04421 e/nm
Corrected dipole per area: 7.0832e-12 C/m
Dipole per area / eps0: 0.8000 V
Vacuum-level step read from potential: 0.8000 eV
Left vacuum level above Fermi level: 3.7769 eV
Right vacuum level above Fermi level: 2.9769 eV
Largest vacuum ripple: 0.0000 meV
Open-boundary step: 0.8000 eV
Open-boundary work functions: 3.7769 / 2.9769 eV
Long-cell corrected step: 0.8000 eV
Uncorrected dipole, short cell: 0.09235 e/nm
Uncorrected dipole, long cell: 0.07992 e/nm
Uncorrected vacuum field, measured: 0.4352 V/nm
Uncorrected vacuum field, m/(eps0 L): 0.4352 V/nm
Step if corrected only afterwards: 1.6710 V
Dipole enhancement, short cell: 2.0888
Electrical thickness, short / long cell: 2.0016 / 2.0018 nm
Applied field in response test: 0.2571 V/nm
Electrical thickness from applied field: 2.0020 nm
Ion-plane core widths: 0.06 / 0.09 nm
Ion-plane work functions: 3.573 / 3.014 eV
Ion-plane step / dipole law: 0.5595 eV / 0.5595 V
Symmetric-slab work functions: 3.834 / 3.077 eV
Lateral row spacing: 0.35 nm; decay rate: 17.952 nm^-1
Lateral decay factor at cell boundary: 1.7e-08
Vacuum tunnelling factor, flat barrier at smaller work function: 5.1e-16
Bulk free-electron Fermi-level shift, right metal at fixed density, 300 K: 0.1694 meV
Missing image energy scale at boundary: 0.361 eV
Local xc potential at cell ends: -5.83 / -6.81 meV
Electron density at cell ends: 9.2e-09 / 1.5e-08 nm^-3
PASS
```
